# Interface Exchange as a Rotating Field on a Uniaxial Antiferromagnet: test program

```python
"""
Result under test: an antiferromagnet (AF) with energy per area
    E = K t sin(alpha)^2 - J cos(theta - alpha)
stays in its original well while the ferromagnet (FM) turns, if K t > J.
For K t < J < 2 K t it jumps irreversibly under slow rotation;
for J > 2 K t it follows a slowly imposed FM angle reversibly and
gives no bias, though a field-driven loop can still show jumps.
alpha: AF angle from its easy axis, theta: FM angle, K: AF anisotropy,
t: AF thickness, J: interface exchange per area, r = J/(K t).
Reduced energies are in units of K t.
Film tilts, bias fields, barriers and times are for an AF that turns
rigidly through its thickness.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar


def energy(alpha, theta, r):
    return np.sin(alpha)**2 - r*np.cos(theta - alpha)


def relax(alpha, theta, r):
    """Slide downhill in energy from alpha to the nearest minimum."""
    def e(a):
        return math.sin(a)**2 - r*math.cos(theta - a)
    step = 0.01
    direction = 1 if e(alpha + 1e-5) < e(alpha - 1e-5) else -1
    while e(alpha + direction*step) < e(alpha):
        alpha += direction*step
    found = minimize_scalar(e, bounds=(alpha - step, alpha + step),
                            method="bounded", options={"xatol": 1e-9})
    return float(found.x)


def sweep(r, thetas, alpha=0.0):
    path = []
    for theta in thetas:
        alpha = relax(alpha, float(theta), r)
        path.append(alpha)
    return np.array(path)


def there_and_back(r):
    """AF path for theta 0 -> 180 deg, and its largest retrace gap."""
    thetas = np.radians(np.arange(0, 180.25, 0.5))
    forward = sweep(r, thetas)
    backward = sweep(r, thetas[::-1], forward[-1])[::-1]
    return thetas, forward, np.max(np.abs(forward - backward))


def jump_point(r):
    """Derived AF and FM angles at loss of stability, 1 < r < 2."""
    alpha_c = 0.5*math.acos(-math.sqrt((r*r - 1)/3))
    return alpha_c, alpha_c + math.asin(math.sin(2*alpha_c)/r)


def jump_loss(r):
    alpha_c, theta_c = jump_point(r)
    landing = relax(alpha_c + 0.02, theta_c + 1e-6, r)
    drop = energy(alpha_c, theta_c, r) - energy(landing, theta_c, r)
    return landing, drop


# Threshold for leaving the original well, from the energy alone
half_turn = np.radians(np.arange(0, 181, 1.0))
low, high = 0.8, 1.2
for _ in range(11):
    middle = 0.5*(low + high)
    if sweep(middle, half_turn)[-1] > math.pi/2:
        high = middle
    else:
        low = middle
threshold = 0.5*(low + high)
# the bisection resolves the threshold only to about 2e-4
assert abs(threshold - 1) < 2e-3

# Number of minima at each FM angle
alpha_grid = np.radians(np.arange(0, 360, 0.1))


def minima_counts(r):
    counts = []
    for theta in half_turn:
        e = energy(alpha_grid, theta, r)
        counts.append(int(np.sum((e < np.roll(e, 1))
                                 & (e <= np.roll(e, -1)))))
    return set(counts)


assert minima_counts(0.98) == {2}
assert minima_counts(1.05) == {1, 2}
assert minima_counts(1.95) == {1, 2}
assert minima_counts(2.05) == {1}

# Marginal case r = 1: cubic inflection with third derivative -3
s = 0.02
a0, th0 = math.pi/4, 3*math.pi/4
odd_part = energy(a0 + s, th0, 1.0) - energy(a0 - s, th0, 1.0)
third_derivative = 3*odd_part/s**3
assert abs(third_derivative + 3) < 0.01
even_part = (energy(a0 + s, th0, 1.0) + energy(a0 - s, th0, 1.0)
             - 2*energy(a0, th0, 1.0))
assert abs(even_part/s**2) < 1e-3


# Overdamped AF motion at finite FM rotation speed
def overdamped(r, speed):
    """Speed in rad per unit of (damping coefficient)/(K t)."""
    dt = min(0.01, math.pi/speed/300)
    turn_steps = int(round(math.pi/speed/dt))
    alpha, largest = 0.0, 0.0
    for i in range(turn_steps + int(20/dt)):
        theta = min(speed*i*dt, math.pi)
        alpha -= dt*(math.sin(2*alpha) - r*math.sin(theta - alpha))
        largest = max(largest, alpha)
    return alpha, largest


for speed in (0.01, 0.1, 1.0):
    last, largest = overdamped(0.98, speed)
    assert largest <= 0.5*math.asin(0.98) + 1e-6
    assert abs(last) < 1e-3
slow_end = overdamped(1.5, 0.01)[0]
fast_end = overdamped(1.5, 10.0)[0]
assert abs(slow_end - math.pi) < 1e-2 and abs(fast_end) < 1e-2

# Work done by the FM in a full turn against energy lost in jumps
full_turn = np.radians(np.linspace(0, 360, 3601))
path = sweep(1.5, full_turn)
work = trapezoid(1.5*np.sin(full_turn - path), full_turn)
assert abs(work - 2*jump_loss(1.5)[1]) < 5e-3
coarse_turn = np.radians(np.linspace(0, 360, 721))
for r in (0.75, 2.5):
    path = sweep(r, coarse_turn)
    assert abs(trapezoid(r*np.sin(coarse_turn - path), coarse_turn)) < 1e-3

# Jump angles
fine_half = np.radians(np.arange(0, 180.1, 0.25))
for r in (1.1, 1.3, 1.5):
    path = sweep(r, fine_half)
    first = int(np.argmax(np.diff(path) > 0.3)) + 1
    assert abs(math.degrees(fine_half[first] - jump_point(r)[1])) < 0.4


# Bias: field that holds the FM at 90 degrees, both angles free
def fm_component(b, r):
    def total(x):
        return energy(x[1], x[0], r) - b*math.cos(x[0])
    found = minimize(total, [1.5, 0.3], method="BFGS",
                     options={"gtol": 1e-7})
    return math.cos(found.x[0])


b_zero = brentq(fm_component, -0.9, -0.6, args=(0.75,), xtol=1e-9)
# finite-difference gradients limit the angles to about 1e-7
assert abs(b_zero + 0.75*math.sqrt(1 - 0.75**2/4)) < 1e-5

# Barrier with the FM reversed
barrier_grid = np.linspace(0, math.pi, 20001)
for r in (0.1875, 0.75, 1.5):
    e = energy(barrier_grid, math.pi, r)
    assert abs(e.max() - e[0] - (1 - r/2)**2) < 1e-6


def lowest_barrier(r):
    """Smallest forward barrier while theta goes from 90 to 180 deg."""
    thetas, path, _ = there_and_back(r)
    best = (np.inf, 0.0)
    for theta, alpha in zip(thetas, path):
        if theta >= math.pi/2 - 1e-9:
            e = energy(np.linspace(alpha, math.pi, 4001), theta, r)
            best = min(best, (float(e.max() - e[0]), float(theta)))
    return best


# Twist through the AF thickness: stiffness relative to rigid rotation
def twist_ratio(x):
    return math.tanh(x)/x


def twist_ratio_numeric(x, n=400):
    """Discretized AF, interface angle 1, far end free, length x."""
    dz = x/n
    matrix = np.zeros((n + 1, n + 1))
    for i in range(n):
        matrix[i, i] += 1/dz
        matrix[i + 1, i + 1] += 1/dz
        matrix[i, i + 1] -= 1/dz
        matrix[i + 1, i] -= 1/dz
    weights = np.full(n + 1, dz)
    weights[[0, -1]] = dz/2
    matrix += np.diag(weights)
    inner = np.linalg.solve(matrix[1:, 1:], -matrix[1:, 0])
    angles = np.concatenate(([1.0], inner))
    return float(angles @ matrix @ angles)/x


for x in (0.3, 1.6):
    assert abs(twist_ratio(x) - twist_ratio_numeric(x)) < 1e-4

# Worked example, rough values in the regime of IrMn/CoFe
K = 4.0e5               # J/m^3
J = 0.6e-3              # J/m^2
Ms = 1.5e6              # A/m
t_fm = 4e-9             # m
grain = 10e-9           # m
T = 300.0               # K
tau0 = 1e-9             # s, attempt time
A_ex = 1e-11            # J/m, AF exchange stiffness
chi = 1e-3              # AF susceptibility
area = math.pi*grain**2/4
kT = const.k*T
t_crit = J/K

print(f"numerical threshold of J/(K t): {threshold:.4f}")
print(f"third derivative at r=1, units K t: {third_derivative:.3f}")
print(f"r=1.5 final AF angle, slow FM: {math.degrees(slow_end):.1f} deg")
print(f"r=1.5 final AF angle, fast FM: {abs(math.degrees(fast_end)):.1f} deg")
print(f"AF anisotropy K: {K:.2e} J/m^3")
print(f"interface exchange J: {J*1e3:.2f} mJ/m^2")
print(f"FM magnetization: {Ms:.2e} A/m")
print(f"FM thickness: {t_fm*1e9:.1f} nm")
print(f"grain diameter: {grain*1e9:.1f} nm")
print(f"temperature: {T:.0f} K")
print(f"attempt time: {tau0*1e9:.1f} ns")
print(f"critical AF thickness J/K: {t_crit*1e9:.2f} nm")
print(f"rigid-AF bias field: {J/(Ms*t_fm)*1e3:.1f} mT")

for t_nm in (8.0, 2.0, 1.0, 0.6):
    t = t_nm*1e-9
    r = J/(K*t)
    thetas, path, gap = there_and_back(r)
    end = abs(math.degrees(path[-1]))
    name = f"{t_nm:.1f} nm film"
    print(f"{name}: K t = {K*t*1e3:.2f} mJ/m^2, r = {r:.4f}")
    print(f"{name}: AF angle at FM 180 deg: {end:.1f} deg")
    print(f"{name}: largest retrace gap: {math.degrees(gap):.1f} deg")
    if r < 1:
        tilt = 0.5*math.asin(r)
        assert gap < 1e-4 and end < 0.01
        assert abs(path.max() - tilt) < 1e-4
        bias = J*math.sqrt(1 - r*r/4)/(Ms*t_fm)
        held = K*t*(1 - r/2)**2*area/kT
        lowest, at_theta = lowest_barrier(r)
        weakest = lowest*K*t*area/kT
        assert weakest < held
        print(f"{name}: largest tilt: {math.degrees(tilt):.2f} deg")
        print(f"{name}: FM angle there: {math.degrees(tilt) + 90:.2f} deg")
        print(f"{name}: bias field: {bias*1e3:.1f} mT")
        print(f"{name}: barrier, FM reversed: {held:.1f} kT")
        print(f"{name}: escape time there, each way: {tau0*math.exp(held):.1e} s")
        print(f"{name}: lowest barrier: {weakest:.1f} kT")
        print(f"{name}: FM angle there: {math.degrees(at_theta):.1f} deg")
    elif r < 2:
        alpha_c, theta_c = jump_point(r)
        landing, drop = jump_loss(r)
        assert gap > 1 and abs(end - 180) < 0.01
        print(f"{name}: jump at FM angle: {math.degrees(theta_c):.1f} deg")
        print(f"{name}: AF before jump: {math.degrees(alpha_c):.1f} deg")
        print(f"{name}: AF after jump: {math.degrees(landing):.1f} deg")
        print(f"{name}: slow-limit loss per turn: {2*drop*K*t*1e3:.3f} mJ/m^2")
    else:
        assert gap < 1e-4 and abs(end - 180) < 0.01

# Sizes of neglected effects
ten_years = 10*const.Julian_year
needed = math.log(ten_years/tau0)


def barrier_excess(t):
    return K*t*(1 - J/(2*K*t))**2*area/kT - needed


t_thermal = brentq(barrier_excess, t_crit, 30e-9)
wall_length = math.sqrt(A_ex/K)
field = J/(Ms*t_fm)
zeeman = chi*field**2/(2*const.mu_0)
assert t_thermal > t_crit
print(f"barrier needed for ten years, each way: {needed:.1f} kT")
print(f"AF thickness for ten years each way, FM reversed: {t_thermal*1e9:.2f} nm")
print(f"AF exchange stiffness: {A_ex:.1e} J/m")
print(f"AF twist length sqrt(A/K): {wall_length*1e9:.2f} nm")
for t in (t_crit, 8e-9):
    print(f"twisted/rigid stiffness at {t*1e9:.1f} nm: "
          f"{twist_ratio(t/wall_length):.3f}")
print(f"AF susceptibility: {chi:.1e}")
print(f"AF field energy at bias field / K: {zeeman/K:.1e}")
print("all tests passed")
```

It prints:

```
numerical threshold of J/(K t): 0.9999
third derivative at r=1, units K t: -3.000
r=1.5 final AF angle, slow FM: 180.0 deg
r=1.5 final AF angle, fast FM: 0.0 deg
AF anisotropy K: 4.00e+05 J/m^3
interface exchange J: 0.60 mJ/m^2
FM magnetization: 1.50e+06 A/m
FM thickness: 4.0 nm
grain diameter: 10.0 nm
temperature: 300 K
attempt time: 1.0 ns
critical AF thickness J/K: 1.50 nm
rigid-AF bias field: 100.0 mT
8.0 nm film: K t = 3.20 mJ/m^2, r = 0.1875
8.0 nm film: AF angle at FM 180 deg: 0.0 deg
8.0 nm film: largest retrace gap: 0.0 deg
8.0 nm film: largest tilt: 5.40 deg
8.0 nm film: FM angle there: 95.40 deg
8.0 nm film: bias field: 99.6 mT
8.0 nm film: barrier, FM reversed: 49.8 kT
8.0 nm film: escape time there, each way: 4.4e+12 s
8.0 nm film: lowest barrier: 45.2 kT
8.0 nm film: FM angle there: 135.0 deg
2.0 nm film: K t = 0.80 mJ/m^2, r = 0.7500
2.0 nm film: AF angle at FM 180 deg: 0.0 deg
2.0 nm film: largest retrace gap: 0.0 deg
2.0 nm film: largest tilt: 24.30 deg
2.0 nm film: FM angle there: 114.30 deg
2.0 nm film: bias field: 92.7 mT
2.0 nm film: barrier, FM reversed: 5.9 kT
2.0 nm film: escape time there, each way: 3.7e-07 s
2.0 nm film: lowest barrier: 2.0 kT
2.0 nm film: FM angle there: 135.0 deg
1.0 nm film: K t = 0.40 mJ/m^2, r = 1.5000
1.0 nm film: AF angle at FM 180 deg: 180.0 deg
1.0 nm film: largest retrace gap: 82.8 deg
1.0 nm film: jump at FM angle: 95.7 deg
1.0 nm film: AF before jump: 65.1 deg
1.0 nm film: AF after jump: 137.3 deg
1.0 nm film: slow-limit loss per turn: 0.155 mJ/m^2
0.6 nm film: K t = 0.24 mJ/m^2, r = 2.5000
0.6 nm film: AF angle at FM 180 deg: 180.0 deg
0.6 nm film: largest retrace gap: 0.0 deg
barrier needed for ten years, each way: 40.3 kT
AF thickness for ten years each way, FM reversed: 6.73 nm
AF exchange stiffness: 1.0e-11 J/m
AF twist length sqrt(A/K): 5.00 nm
twisted/rigid stiffness at 1.5 nm: 0.971
twisted/rigid stiffness at 8.0 nm: 0.576
AF susceptibility: 1.0e-03
AF field energy at bias field / K: 9.9e-06
all tests passed
```
